# Partitioned rational function optimisation for index-one saddles: verification in Python

```python
"""Partitioned rational function optimisation (P-RFO) of an index-one saddle.

Result under test: with Hessian eigenvalues b_i and gradient components F_i,
the step  h_k = F_k/(lam_p - b_k)  on the followed mode k and
h_i = -F_i/(b_i - lam_n)  on the others climbs mode k and descends the rest
for any Hessian index.  Near an index-one saddle it differs from Newton's step
only at third order, so the error e obeys e_new = (1/2) H^-1 T[e,e] + O(e^3),
where H and T are the second and third derivatives at the saddle.
Coordinates q = (x, y, z) are dimensionless; V, F, b and lam are in eV.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize

# Model energy and its exact derivatives
symbols = sp.symbols("x y z")
x, y, z = symbols
tenth = sp.Rational(1, 10)
V = ((x**2 - 1)**2 + 4*tenth*x + 1 - sp.cos(y)
     + 2*tenth*x*sp.sin(y) + z**2 + 3*tenth*x**2*z)
first = [sp.diff(V, a) for a in symbols]
second = [[sp.diff(f, a) for a in symbols] for f in first]
third = [[[sp.diff(f, a) for a in symbols] for f in row] for row in second]
energy_raw = sp.lambdify(symbols, V, "numpy")
grad_raw = sp.lambdify(symbols, first, "numpy")
hess_raw = sp.lambdify(symbols, second, "numpy")
third_raw = sp.lambdify(symbols, third, "numpy")


def energy(q):
    return float(energy_raw(*q))


def gradient(q):
    return np.array(grad_raw(*q), dtype=float)


def hessian(q):
    return np.array(hess_raw(*q), dtype=float)


def third_tensor(q):
    return np.array(third_raw(*q), dtype=float)


def modes(q):
    b, vectors = np.linalg.eigh(hessian(q))
    return b, vectors, vectors.T @ gradient(q)


def index_of(q):
    return int(np.sum(np.linalg.eigvalsh(hessian(q)) < 0))


def bordered_step(b, F, pick):
    """Chosen eigenpair of the bordered matrix, scaled to last component 1."""
    matrix = np.diag(np.append(b, 0.0))
    matrix[:-1, -1] = F
    matrix[-1, :-1] = F
    values, columns = np.linalg.eigh(matrix)
    u = columns[:, pick]
    assert abs(u[-1]) > 1e-12, "finite step undefined"
    return values[pick], u[:-1] / u[-1]


def prfo_step(b, F, k):
    """Uncapped step in the eigenvector basis, with both shifts."""
    rest = np.arange(len(b)) != k
    h = np.zeros(len(b))
    lam_p, up = bordered_step(b[k:k + 1], F[k:k + 1], -1)
    lam_n, down = bordered_step(b[rest], F[rest], 0)
    h[k] = up[0]
    h[rest] = down
    return h, lam_p, lam_n


def newton(q, cycles=50):
    q = np.array(q, dtype=float)
    for _ in range(cycles):
        q = q - np.linalg.solve(hessian(q), gradient(q))
    assert np.linalg.norm(gradient(q)) < 1e-12
    return q


def run_prfo(start, reference, max_length):
    """Follow the mode closest to reference; return the list of iterates."""
    q = np.array(start, dtype=float)
    history = []
    for _ in range(80):
        b, vectors, F = modes(q)
        k = int(np.argmax(np.abs(vectors.T @ reference)))
        reference = vectors[:, k]
        h, lam_p, lam_n = prfo_step(b, F, k)
        size = np.linalg.norm(F)
        history.append((q.copy(), int(np.sum(b < 0)), k, lam_p, lam_n, size))
        if size < 1e-12:
            return history
        if size > 1e-6:
            products = h * F
            assert products[k] > 0
            assert np.all(np.delete(products, k) <= 1e-14)
        length = np.linalg.norm(h)
        q = q + vectors @ h * min(1.0, max_length / length)
    raise AssertionError("P-RFO run did not converge")


max_length = 0.3
x_axis = np.array([1.0, 0.0, 0.0])
starts = {"A": np.array([-0.9, 0.4, 0.2]), "B": np.array([-0.3, 2.2, -0.2])}
wrong_index = {"A": 0, "B": 2}
saddle = newton([0.1, 0.0, 0.0])
assert index_of(saddle) == 1
print(f"longest allowed step = {max_length} (dimensionless)")

# Shifts and steps: bordered matrices against the secular equation
for name, start in starts.items():
    b, vectors, F = modes(start)
    k = int(np.argmax(np.abs(vectors.T @ x_axis)))
    h, lam_p, lam_n = prfo_step(b, F, k)
    br, Fr = np.delete(b, k), np.delete(F, k)
    root = brentq(lambda s: s - np.sum(Fr**2 / (s - br)),
                  -100.0, min(0.0, br.min()) - 1e-9, xtol=1e-13)
    closed = 0.5 * (b[k] + np.sqrt(b[k]**2 + 4 * F[k]**2))
    assert abs(root - lam_n) < 1e-9 and abs(closed - lam_p) < 1e-9
    assert np.allclose(np.delete(h, k), -Fr / (br - root), atol=1e-7)
    assert np.isclose(h[k], F[k] / (closed - b[k]), rtol=1e-8)
    assert index_of(start) == wrong_index[name]
    F_shown = F * np.sign(vectors[0])
    h_shown = h * np.sign(vectors[0])
    print(f"start {name}: q = {start}, index {index_of(start)}")
    print(f"  b (eV) = {np.round(b, 4)}, followed mode no. {k + 1}")
    print(f"  F (eV) = {np.round(F_shown, 4)} (v_i with positive x part)")
    print(f"  lam_p = {lam_p:.4f} eV, lam_n = {lam_n:.4f} eV")
    print(f"  raw step in modes = {np.round(h_shown, 4)}")

# Direct optimisation of the rational model at start B
b, vectors, F = modes(starts["B"])
k = int(np.argmax(np.abs(vectors.T @ x_axis)))
h, lam_p, lam_n = prfo_step(b, F, k)
rest = np.arange(3) != k


def rational(u, curvature, slope):
    return (slope @ u + 0.5 * curvature @ u**2) / (1 + u @ u)


low = minimize(rational, np.zeros(2), args=(b[rest], F[rest]),
               options={"gtol": 1e-7})
high = minimize(lambda u: -rational(u, b[k:k + 1], F[k:k + 1]),
                np.zeros(1), options={"gtol": 1e-7})
assert np.allclose(low.x, h[rest], atol=1e-4)
assert np.allclose(high.x, h[k], atol=1e-4)
assert abs(2 * low.fun - lam_n) < 1e-7 and abs(-2 * high.fun - lam_p) < 1e-7

# At start A no single shift climbs the followed mode and descends the rest
b, vectors, F = modes(starts["A"])
k = int(np.argmax(np.abs(vectors.T @ x_axis)))
assert k != 0
suitable = 0
for pick in range(4):
    _, single = bordered_step(b, F, pick)
    signs = single * F
    suitable += int(signs[k] > 0 and np.all(np.delete(signs, k) < 0))
assert suitable == 0
print(f"start A: suitable single shifts = {suitable} of 4")

# Constants of the local error bound, sampled in a ball around the saddle
rng = np.random.default_rng(7)
radius = 0.08
samples = []
for _ in range(500):
    direction = rng.normal(size=3)
    direction /= np.linalg.norm(direction)
    samples.append(saddle + radius * rng.random()**(1 / 3) * direction)
spectra = np.array([np.linalg.eigvalsh(hessian(q)) for q in samples])
assert np.all(np.sum(spectra < 0, axis=1) == 1)
m_low, m_high = np.abs(spectra).min(), np.abs(spectra).max()
lipschitz = max(np.linalg.norm(third_tensor(q)) for q in samples)
contraction = lipschitz * radius / (2 * m_low) + (m_high / m_low)**3 * radius**2
assert contraction < 1 and 2 * radius < max_length


def error_bound(e):
    return lipschitz * e**2 / (2 * m_low) + (m_high / m_low)**3 * e**3


def local_steps(q):
    b, vectors, F = modes(q)
    h, lam_p, lam_n = prfo_step(b, F, 0)
    return vectors @ h, -vectors @ (F / b), lam_p, lam_n, b, F


for q in samples:
    step, newton_step, lam_p, lam_n, b, F = local_steps(q)
    m_here, size = np.abs(b).min(), np.linalg.norm(F)
    assert -1e-13 <= lam_p <= size**2 / m_here + 1e-13
    assert -1e-13 <= -lam_n <= size**2 / m_here + 1e-13
    assert (np.linalg.norm(step - newton_step)
            <= size**3 / m_here**3 + 1e-13)
    new_error = np.linalg.norm(q + step - saddle)
    assert new_error <= error_bound(np.linalg.norm(q - saddle)) + 1e-13
print(f"ball r = {radius}: m = {m_low:.4f} eV, M = {m_high:.4f} eV")
print(f"  L = {lipschitz:.4f} eV, contraction bound = {contraction:.4f}")

# Complete runs from both wrong-index starts
for name, start in starts.items():
    history = run_prfo(start, x_axis, max_length)
    errors = [np.linalg.norm(item[0] - saddle) for item in history]
    assert errors[-1] < 1e-11 and history[-1][1] == 1
    for old, new in zip(errors[:-1], errors[1:]):
        if old < radius:
            assert new <= error_bound(old) + 1e-13
    for item, error in zip(history, errors):
        if error < radius:
            assert item[2] == 0
    print(f"run {name}: n x y z index lam_p/eV lam_n/eV |g|/eV |e|")
    for n, (item, error) in enumerate(zip(history, errors)):
        q, index, _, lam_p, lam_n, size = item
        print(f"{n:2d} {q[0]:7.4f} {q[1]:7.4f} {q[2]:7.4f} {index} "
              f"{lam_p:9.2e} {lam_n:9.2e} {size:8.1e} {error:8.1e}")

# Newton's method from the same starts keeps the wrong index
newton_ends = {}
for name, start in starts.items():
    newton_ends[name] = newton(start)
    found = index_of(newton_ends[name])
    assert found == wrong_index[name]
    print(f"Newton {name}: q = {np.round(newton_ends[name], 4)}, index {found}")

# Quadratic coefficient and third-order effect of the shifts
H_saddle, T_saddle = hessian(saddle), third_tensor(saddle)
unit = np.ones(3) / np.sqrt(3)


def local_error(t):
    e = t * unit
    step, newton_step, *_ = local_steps(saddle + e)
    leading = 0.5 * np.linalg.solve(
        H_saddle, np.einsum("ijk,j,k->i", T_saddle, e, e))
    after = e + step
    return (np.linalg.norm(after), np.linalg.norm(after - leading),
            np.linalg.norm(step - newton_step), np.linalg.norm(leading))


coarse, fine = local_error(2e-3), local_error(1e-3)
orders = [np.log2(coarse[i] / fine[i]) for i in range(3)]
assert abs(orders[0] - 2) < 0.05
assert abs(orders[1] - 3) < 0.1 and abs(orders[2] - 3) < 0.1
for t in (1e-2, 1e-3):
    result = local_error(t)
    print(f"|e| = {t:.0e}: new |e| = {result[0]:.4e}, "
          f"ratio/e^2 = {result[0] / t**2:.4f}")
print(f"predicted ratio/e^2 = {fine[3] / 1e-6:.4f}")
print(f"orders: error {orders[0]:.3f}, remainder {orders[1]:.3f}, "
      f"shift effect {orders[2]:.3f}")

# The raw step grows as b_k/F_k close to a minimum
minimum = newton_ends["A"]
b, vectors, _ = modes(minimum)
k = int(np.argmax(np.abs(vectors.T @ x_axis)))
b, vectors, F = modes(minimum + 1e-3 * vectors[:, k])
h, _, _ = prfo_step(b, F, k)
assert abs(abs(h[k] * F[k]) / b[k] - 1) < 1e-3
print(f"0.001 from minimum, away from saddle: raw followed step = {abs(h[k]):.1f}")

# Downhill paths from the saddle identify the wells it joins
_, vectors, _ = modes(saddle)
downhill = vectors[:, 0] * np.sign(vectors[0, 0])
ends = []
for side in (-1, 1):
    path = solve_ivp(lambda t, q: -gradient(q), (0, 40),
                     saddle + side * 0.02 * downhill,
                     method="LSODA", rtol=1e-8, atol=1e-10)
    assert path.success
    ends.append(path.y[:, -1])
right_minimum = newton(ends[1])
assert np.allclose(ends[0], minimum, atol=1e-4)
assert np.allclose(ends[1], right_minimum, atol=1e-4)
assert index_of(right_minimum) == 0 and right_minimum[0] > saddle[0]
barrier = energy(saddle) - energy(minimum)
assert barrier > 0
to_molar = constants.e * constants.N_A / 1000
print(f"saddle q = {np.round(saddle, 6)}, V = {energy(saddle):.6f} eV")
print(f"saddle b (eV) = {np.round(np.linalg.eigvalsh(H_saddle), 4)}")
print(f"left minimum V = {energy(minimum):.6f} eV")
print(f"right minimum q = {np.round(right_minimum, 4)}")
print(f"barrier from left = {barrier:.4f} eV = {barrier * to_molar:.2f} kJ/mol")
print("every check passed")
```

Output:

```
longest allowed step = 0.3 (dimensionless)
start A: q = [-0.9  0.4  0.2], index 0
  b (eV) = [0.9837 1.9262 5.9212], followed mode no. 3
  F (eV) = [-0.1672  0.7855  0.9639] (v_i with positive x part)
  lam_p = 6.0742 eV, lam_n = -0.2991 eV
  raw step in modes = [ 0.1303 -0.353   6.3015]
start B: q = [-0.3  2.2 -0.2], index 2
  b (eV) = [-3.0519 -0.5345  2.0064], followed mode no. 1
  F (eV) = [ 1.713  -0.7652  0.4317] (v_i with positive x part)
  lam_p = 0.7681 eV, lam_n = -1.0984 eV
  raw step in modes = [ 0.4484  1.357  -0.139 ]
start A: suitable single shifts = 0 of 4
ball r = 0.08: m = 1.0050 eV, M = 4.0181 eV
  L = 4.4157 eV, contraction bound = 0.5847
run A: n x y z index lam_p/eV lam_n/eV |g|/eV |e|
 0 -0.9000  0.4000  0.2000 0  6.07e+00 -2.99e-01  1.3e+00  1.1e+00
 1 -0.6056  0.4044  0.1427 0  2.02e+00 -4.65e-01  2.0e+00  8.4e-01
 2 -0.3923  0.1990  0.1909 1  9.85e-01 -1.00e-01  1.8e+00  5.7e-01
 3 -0.1231  0.0808  0.1315 1  2.01e-01 -4.06e-02  9.3e-01  2.8e-01
 4  0.1003 -0.0183  0.0088 1  4.56e-08 -2.16e-04  2.1e-02  1.0e-02
 5  0.1000 -0.0200 -0.0015 1  8.83e-13 -2.77e-12  3.0e-06  1.3e-06
 6  0.1000 -0.0200 -0.0015 1  1.11e-27 -1.76e-27  8.8e-14  3.4e-14
run B: n x y z index lam_p/eV lam_n/eV |g|/eV |e|
 0 -0.3000  2.2000 -0.2000 2  7.68e-01 -1.10e+00  1.9e+00  2.3e+00
 1 -0.1943  1.9212 -0.1667 2  4.55e-01 -1.11e+00  1.7e+00  2.0e+00
 2 -0.1062  1.6360 -0.1368 2  2.52e-01 -1.03e+00  1.5e+00  1.7e+00
 3 -0.0350  1.3459 -0.1093 1  1.26e-01 -8.82e-01  1.2e+00  1.4e+00
 4  0.0196  1.0520 -0.0836 1  5.51e-02 -6.74e-01  1.0e+00  1.1e+00
 5  0.0587  0.7556 -0.0593 1  1.96e-02 -4.33e-01  7.7e-01  7.8e-01
 6  0.0837  0.4575 -0.0361 1  4.79e-03 -1.97e-01  4.9e-01  4.8e-01
 7  0.0974  0.1586 -0.0139 1  3.68e-04 -3.16e-02  1.8e-01  1.8e-01
 8  0.1002 -0.0163 -0.0017 1  1.04e-08 -1.35e-05  3.7e-03  3.7e-03
 9  0.1000 -0.0200 -0.0015 1  5.82e-16 -1.45e-15  6.1e-08  3.9e-08
10  0.1000 -0.0200 -0.0015 1  8.45e-34 -7.34e-36  1.9e-16  9.3e-17
Newton A: q = [-1.0627  0.2094 -0.1694], index 0
Newton B: q = [ 1.0210e-01  3.1212e+00 -1.6000e-03], index 2
|e| = 1e-02: new |e| = 1.6970e-05, ratio/e^2 = 0.1697
|e| = 1e-03: new |e| = 1.6532e-07, ratio/e^2 = 0.1653
predicted ratio/e^2 = 0.1648
orders: error 2.004, remainder 3.000, shift effect 3.000
0.001 from minimum, away from saddle: raw followed step = 1001.3
saddle q = [ 0.099977 -0.019993 -0.001499], V = 1.019898 eV
saddle b (eV) = [-3.8897  1.0084  2.0006]
left minimum V = -0.459387 eV
right minimum q = [ 0.9627 -0.1902 -0.139 ]
barrier from left = 1.4793 eV = 142.73 kJ/mol
every check passed
```
